# Pauli spin blockade and its leakage current in a serial double dot: test program

```python
"""Pauli spin blockade in a serial double dot, cycle (0,1)->(1,1)->(0,2)->(0,1).
Result under test: if each (1,1) triplet relaxes to the singlet at a slow rate W,
the leakage current is I = 4 e W / 3; at finite rates
  e/I = 1/(2 GL) + P1 + P2 + (3/4 + 3 Wb P1)/W,
  P2 = 1/g, P1 = 1/R + 1/g, R = T^2 k/(eps^2 + k^2/4), k = g + 3 Wb, g = 2 GR.
GL, GR: lead tunnel rates per spin; T = sqrt(2) t: singlet coupling, t: hopping;
eps: depth of the (0,2) singlet below (1,1); Wb: return rate singlet -> each triplet.
Rates are in 1/ns; energies inside the dynamics are divided by hbar (also 1/ns).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm

HBAR = const.hbar / const.e * 1e15          # ueV ns
KB = const.k / const.e * 1e6                # ueV / K
PA = const.e * 1e21                         # pA for one electron per ns

# Fermion operators in the 16-dimensional Fock space; order L up, L down, R up, R down
lower = np.array([[0, 1], [0, 0]], complex)
parity = np.diag([1, -1]).astype(complex)
one = np.eye(2, dtype=complex)


def annihilator(site):
    result = np.eye(1, dtype=complex)
    for j in range(4):
        factor = parity if j < site else (lower if j == site else one)
        result = np.kron(result, factor)
    return result


d = [annihilator(j) for j in range(4)]
dag = [a.conj().T for a in d]
num = [dag[j] @ d[j] for j in range(4)]
nL = np.real(np.diag(num[0] + num[1])).round().astype(int)
nR = np.real(np.diag(num[2] + num[3])).round().astype(int)
hop = sum(dag[2 + s] @ d[s] + dag[s] @ d[2 + s] for s in range(2))
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]], complex),
         np.array([[1, 0], [0, -1]], complex)]


def spin(dot, axis):
    o = 2 * dot
    return sum(pauli[axis][a, b] * dag[o + a] @ d[o + b]
               for a in range(2) for b in range(2))


def charge_projector(left, right):
    return np.diag(((nL == left) & (nR == right)).astype(complex))


P01, P11, P02 = (charge_projector(*c) for c in [(0, 1), (1, 1), (0, 2)])
keep = np.where(np.real(np.diag(P01 + P11 + P02)) > 0.5)[0]
assert len(keep) == 7


def cut(op):
    return op[np.ix_(keep, keep)]


vac = np.zeros(16, complex)
vac[0] = 1
up_down = dag[0] @ dag[3] @ vac
down_up = dag[1] @ dag[2] @ vac
singlet = (up_down - down_up) / np.sqrt(2)
triplets = [dag[0] @ dag[2] @ vac, (up_down + down_up) / np.sqrt(2),
            dag[1] @ dag[3] @ vac]
singlet02 = dag[2] @ dag[3] @ vac

# Spin selection rule of the hopping operator
assert all(np.linalg.norm(hop @ v) < 1e-12 for v in triplets)
coupling_ratio = abs(singlet02.conj() @ hop @ singlet)
assert abs(coupling_ratio - np.sqrt(2)) < 1e-12


def liouvillian(H, jumps):
    I = np.eye(len(H))
    L = -1j * (np.kron(H, I) - np.kron(I, H.T))
    for J in jumps:
        JJ = J.conj().T @ J
        L += np.kron(J, J.conj()) - 0.5 * (np.kron(JJ, I) + np.kron(I, JJ.T))
    return L


def model(GL, GR, t, eps, relax, reverse=False, delta=0.0):
    H = cut(t * hop - eps * P02 + 0.5 * delta * (spin(0, 2) - spin(1, 2)))
    if reverse:
        load = [np.sqrt(GR) * cut(P02 @ dag[2 + s] @ P01) for s in range(2)]
        leave = [np.sqrt(GL) * cut(P01 @ d[s] @ P11) for s in range(2)]
    else:
        load = [np.sqrt(GL) * cut(P11 @ dag[s] @ P01) for s in range(2)]
        leave = [np.sqrt(GR) * cut(P01 @ d[2 + s] @ P02) for s in range(2)]
    counter = sum(J.conj().T @ J for J in leave)
    return liouvillian(H, load + leave + relax), counter


def steady_current(*args, **kwargs):
    L, counter = model(*args, **kwargs)
    A = np.vstack([L, np.eye(7).reshape(1, -1)])
    b = np.zeros(50, complex)
    b[-1] = 1
    rho = np.linalg.lstsq(A, b, rcond=None)[0].reshape(7, 7)
    assert np.linalg.norm(A @ rho.ravel() - b) < 1e-9
    return np.trace(counter @ rho).real


def spin_flips(wL, wR):
    """Isotropic flips: each spin goes up->down and down->up at rate w."""
    return [np.sqrt(w / 2) * cut(spin(dot, a))
            for dot, w in enumerate((wL, wR)) for a in range(3)]


def one_way(rates):
    return [np.sqrt(w) * cut(np.outer(singlet, v.conj()))
            for w, v in zip(rates, triplets)]


def dwell_times(GR, t, eps, Wb):
    g = 2 * GR
    k = g + 3 * Wb
    R = 2 * t**2 * k / (eps**2 + k**2 / 4)
    return 1 / R + 1 / g, 1 / g


def formula_current(GL, GR, t, eps, W, Wb):
    P1, P2 = dwell_times(GR, t, eps, Wb)
    return 1 / (1 / (2 * GL) + P1 + P2 + (0.75 + 3 * Wb * P1) / W)


def reverse_formula(GL, GR, t, eps):
    return 1 / (1 / GR + 2 / GL + (eps**2 + GL**2 / 4) / (2 * GL * t**2))


# Finite-rate formulas against the steady state, far from the slow limit too
rng = np.random.default_rng(4)
worst = 0.0
for _ in range(6):
    GL, GR, t, eps, wL, wR = rng.uniform(0.2, 2.0, 6)
    W = (wL + wR) / 2
    pairs = [(steady_current(GL, GR, t, eps, spin_flips(wL, wR)),
              formula_current(GL, GR, t, eps, W, W)),
             (steady_current(GL, GR, t, eps, one_way([W] * 3)),
              formula_current(GL, GR, t, eps, W, 0.0)),
             (steady_current(GL, GR, t, eps, [], reverse=True),
              reverse_formula(GL, GR, t, eps))]
    worst = max([worst] + [abs(a / b - 1) for a, b in pairs])
assert worst < 1e-8

# Unequal triplet rates in the slow limit
unequal = np.array([1.0, 2.0, 5.0]) * 1e-5
unequal_ratio = (steady_current(1.0, 1.0, 1.0, 0.3, one_way(unequal))
                 / (4 / np.sum(1 / unequal)))
assert abs(unequal_ratio - 1) < 1e-3

# No relaxation: charge passed before blocking, mixed and polarized starting spin
L0, counter0 = model(0.7, 1.3, 0.9, 0.4, [])
augmented = np.zeros((50, 50), complex)
augmented[:49, :49] = L0
augmented[49, :49] = counter0.T.ravel()
evolution = expm(augmented * 200.0)
passed = []
for start in (cut(P01) / 2, cut(np.outer(dag[2] @ vac, (dag[2] @ vac).conj()))):
    passed.append((evolution @ np.append(start.ravel(), 0))[49].real)
assert max(abs(p - 1 / 3) for p in passed) < 1e-7

# Worked example: round values, rough regime of a gate-defined silicon double dot
temp = 0.2                                  # K
GL = GR = 5.0                               # 1/ns
t_ueV, eps_ueV = 0.5, 2.0                   # ueV
st_split = 500.0                            # ueV, (0,2) singlet-triplet splitting
U, Um, offset = 4000.0, 1000.0, 300.0       # ueV, charging, mutual, level to lead
delta_ueV = 1.5e-3                          # ueV, nuclear singlet-triplet coupling
kT = KB * temp
t, eps, delta = t_ueV / HBAR, eps_ueV / HBAR, delta_ueV / HBAR
out_L, in_L = offset, U - offset
out_R, in_R = U - Um - offset, offset + Um


def flip_rate(G, cost_out, cost_in):
    A = 1 / cost_out + 1 / cost_in
    return kT * (HBAR * G * A)**2 / (2 * np.pi * HBAR)


# Exchange amplitude t^2 A from diagonalizing one dot level and one lead level
lead_hop = 1.0
H_ex = (-out_L * (num[0] + num[1]) + (out_L + in_L) * num[0] @ num[1]
        + lead_hop * hop)
two = np.where(nL + nR == 2)[0]
levels = np.linalg.eigvalsh(H_ex[np.ix_(two, two)])
exchange_numeric = (levels[1] - levels[0]) / 2
exchange_formula = lead_hop**2 * (1 / out_L + 1 / in_L)
assert abs(exchange_numeric / exchange_formula - 1) < 1e-3


# Thermal factor, with and without energy dependence of the virtual costs
def window(E):
    return 1 / (4 * np.cosh(E / (2 * kT))**2)


edge = 12 * kT
thermal = quad(window, -edge, edge, epsabs=1e-10)[0]
assert abs(thermal / kT - 1) < 1e-4
full_integral = quad(lambda E: window(E) * (1 / (out_L + E) + 1 / (in_L - E))**2,
                     -edge, edge, epsabs=1e-14, limit=200)[0]
energy_shift = full_integral / (kT * (1 / out_L + 1 / in_L)**2) - 1
assert abs(energy_shift) < 0.06

wL, wR = flip_rate(GL, out_L, in_L), flip_rate(GR, out_R, in_R)
W = (wL + wR) / 2
P1, P2 = dwell_times(GR, t, eps, W)
limit = 4 * W / 3
full = formula_current(GL, GR, t, eps, W, W)
simulated = steady_current(GL, GR, t, eps, spin_flips(wL, wR))
reverse = reverse_formula(GL, GR, t, eps)
assert abs(simulated / full - 1) < 1e-6

# Approach to the slow limit: the deviation must vanish in proportion to W
scales = [1.0, 0.1, 0.01]
deviation = [1 - steady_current(GL, GR, t, eps, spin_flips(s * wL, s * wR))
             / (s * limit) for s in scales]
assert abs(deviation[1] / deviation[2] - 10) < 0.1 and deviation[2] < 1e-3

# Neglected escape routes of the triplets. The (0,2) triplet estimate lets either
# electron leave at rate GR. At these energies only the upper-orbital electron can,
# which halves that rate and its ratio to W.
g = 2 * GR
gap = (st_split - eps_ueV) / HBAR
escape = t**2 * g / (gap**2 + g**2 / 4)
eig = np.linalg.eigvals(np.array([[0, t], [t, gap - 0.5j * g]]))
escape_numeric = -2 * eig[np.argmin(abs(eig))].imag
assert abs(escape_numeric / escape - 1) < 1e-3
T = np.sqrt(2) * t
nuclear = delta**2 * g / T**2
eig = np.linalg.eigvals(np.array([[0, delta, 0], [delta, 0, T],
                                  [0, T, -eps - 0.5j * g]]))
nuclear_numeric = -2 * eig[np.argmin(abs(eig))].imag
assert abs(nuclear_numeric / nuclear - 1) < 1e-2
with_nuclei = steady_current(GL, GR, t, eps, spin_flips(wL, wR), delta=delta)
thermal_return = GL / (1 + np.exp(offset / kT))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("singlet coupling / hopping", coupling_ratio)
show("electrons passed before blocking, mixed start", passed[0], digits=6)
show("electrons passed before blocking, polarized start", passed[1], digits=6)
show("worst relative error of finite-rate formulas", worst, digits=1)
show("unequal rates, simulated / slow-limit formula", unequal_ratio, digits=6)
show("temperature", temp, "K")
show("thermal energy kT", kT, "ueV")
show("lead rate per spin, each side", GL, "1/ns")
show("lead broadening hbar*Gamma", HBAR * GL, "ueV")
show("hopping t", t_ueV, "ueV")
show("singlet coupling T", HBAR * T, "ueV")
show("detuning eps", eps_ueV, "ueV")
show("singlet-triplet splitting in (0,2)", st_split, "ueV")
show("charging energy U", U, "ueV")
show("mutual charging energy", Um, "ueV")
show("level distance from each lead", offset, "ueV")
show("left dot, cost to remove", out_L, "ueV")
show("left dot, cost to add", in_L, "ueV")
show("right dot, cost to remove", out_R, "ueV")
show("right dot, cost to add", in_R, "ueV")
show("exchange amplitude, diagonalized / formula",
     exchange_numeric / exchange_formula, digits=6)
show("left spin-flip rate", wL * 1e9, "1/s")
show("right spin-flip rate", wR * 1e9, "1/s")
show("triplet-to-singlet rate W", W * 1e9, "1/s")
show("mean blocked time 3/(4W)", 0.75 / W, "ns")
show("loading time 1/(2 Gamma_L)", 1 / (2 * GL), "ns")
show("dwell time P1 in (1,1) singlet", P1, "ns")
show("dwell time P2 in (0,2) singlet", P2, "ns")
show("full mean time per electron", 1 / full, "ns")
show("leakage, slow limit 4eW/3", limit * PA, "pA")
show("leakage, slow limit", limit * 1e9, "electrons/s")
show("leakage, full formula", full * PA, "pA")
show("leakage, simulated", simulated * PA, "pA")
for s, dev in zip(scales, deviation):
    show(f"shortfall from 4eW/3 with W scaled by {s}", 100 * dev, "%", 3)
show("reverse-bias current", reverse * PA, "pA")
show("reverse / leakage current", reverse / full)
show("escape rate through (0,2) triplet, if either electron could leave", escape * 1e9, "1/s", 3)
show("that escape rate / W", 100 * escape / W, "%", 2)
show("nuclear singlet-triplet coupling", delta_ueV * 1e3, "neV")
show("nuclear escape rate of one triplet", nuclear * 1e9, "1/s", 3)
show("leakage change from nuclear coupling", 100 * (with_nuclei / simulated - 1),
     "%", 2)
show("thermal return rate to left lead", thermal_return * 1e9, "1/s", 2)
show("left flip-rate change, energy-dependent costs", 100 * energy_shift, "%", 2)
print("tests ok")
```

Running it gives:

```
singlet coupling / hopping: 1.414
electrons passed before blocking, mixed start: 0.333333
electrons passed before blocking, polarized start: 0.333333
worst relative error of finite-rate formulas: 4e-14
unequal rates, simulated / slow-limit formula: 0.999958
temperature: 0.2 K
thermal energy kT: 17.23 ueV
lead rate per spin, each side: 5 1/ns
lead broadening hbar*Gamma: 3.291 ueV
hopping t: 0.5 ueV
singlet coupling T: 0.7071 ueV
detuning eps: 2 ueV
singlet-triplet splitting in (0,2): 500 ueV
charging energy U: 4000 ueV
mutual charging energy: 1000 ueV
level distance from each lead: 300 ueV
left dot, cost to remove: 300 ueV
left dot, cost to add: 3700 ueV
right dot, cost to remove: 2700 ueV
right dot, cost to add: 1300 ueV
exchange amplitude, diagonalized / formula: 0.999978
left spin-flip rate: 5.861e+05 1/s
right spin-flip rate: 5.862e+04 1/s
triplet-to-singlet rate W: 3.224e+05 1/s
mean blocked time 3/(4W): 2326 ns
loading time 1/(2 Gamma_L): 0.1 ns
dwell time P1 in (1,1) singlet: 3.066 ns
dwell time P2 in (0,2) singlet: 0.1 ns
full mean time per electron: 2339 ns
leakage, slow limit 4eW/3: 0.06887 pA
leakage, slow limit: 4.298e+05 electrons/s
leakage, full formula: 0.0685 pA
leakage, simulated: 0.0685 pA
shortfall from 4eW/3 with W scaled by 1.0: 0.533 %
shortfall from 4eW/3 with W scaled by 0.1: 0.0536 %
shortfall from 4eW/3 with W scaled by 0.01: 0.00536 %
reverse-bias current: 48.8 pA
reverse / leakage current: 712.4
escape rate through (0,2) triplet, if either electron could leave: 1.01e+04 1/s
that escape rate / W: 3.1 %
nuclear singlet-triplet coupling: 1.5 neV
nuclear escape rate of one triplet: 4.5e+04 1/s
leakage change from nuclear coupling: 4.5 %
thermal return rate to left lead: 1.4e+02 1/s
left flip-rate change, energy-dependent costs: 3.2 %
tests ok
```
